# Guarded Newton inversion of sheet density for Kane-subband Fermi levels

When a channel calculation starts from a known sheet density, it needs the Fermi level before it can compute occupations, screening or scattering rates. The practical decision is whether a short Newton routine can be trusted inside a bias or temperature sweep. Without a guard it can be very slow or stop on an underflowed density, even though the density rises monotonically with Fermi level, and for several subbands the simple convergence proof is lost. With a bracket and a bisection fallback convergence is guaranteed, and the extra cost is small.

## Model and density formula

Energies are measured from the conduction-band edge of the well material. The isotropic Kane relation with band-edge mass $m$ and nonparabolicity $\alpha\ge0$ is

$$E(1+\alpha E)=\frac{\hbar^2(k_z^2+k^2)}{2m},$$

where $k$ is the in-plane wavevector. Hard walls a distance $L$ apart require $k_z=i\pi/L$, $i=1,2,\ldots$ The bottom $E_i$ satisfies the relation at $k=0$. Put $E=E_i+\varepsilon$ and subtract the $k=0$ relation:

$$\varepsilon+\alpha(2E_i\varepsilon+\varepsilon^2)=\frac{\hbar^2k^2}{2m}.$$

Dividing by $1+2\alpha E_i$ gives a Kane relation for each subband:

$$\varepsilon(1+\alpha_i\varepsilon)=\frac{\hbar^2k^2}{2m_i},\quad m_i=m(1+2\alpha E_i),\quad \alpha_i=\frac{\alpha}{1+2\alpha E_i}.$$

The solver needs only $E_i$, $m_i>0$ and $\alpha_i\ge0$, which may also come from a better subband calculation.

With spin degeneracy 2, one valley and Fermi function $f$,

$$n_i=2\int\frac{d^2k}{(2\pi)^2}f=\frac1\pi\int_0^\infty k\,f\,dk.$$

Differentiating the dispersion gives $k\,dk=(m_i/\hbar^2)(1+2\alpha_i\varepsilon)\,d\varepsilon$. With $\varepsilon=kTx$ (in the product $kT$, $k$ is Boltzmann's constant) and $\eta_i=(\mu-E_i)/kT$,

$$n_i=C_i\left[F_0(\eta_i)+b_iF_1(\eta_i)\right],\quad C_i=\frac{m_ikT}{\pi\hbar^2},\quad b_i=2\alpha_ikT,$$

$$F_0(\eta)=\int_0^\infty\frac{dx}{1+e^{x-\eta}}=\ln(1+e^\eta),\quad F_1(\eta)=\int_0^\infty\frac{x\,dx}{1+e^{x-\eta}}.$$

For $\eta<0$, expand the Fermi function in powers of $e^{\eta-x}$ and use $\int_0^\infty xe^{-sx}dx=1/s^2$:

$$F_1(\eta)=\sum_{s=1}^\infty\frac{(-1)^{s+1}e^{s\eta}}{s^2}=-\mathrm{Li}_2(-e^\eta).$$

Since $\partial_\eta f=-\partial_xf$, integration by parts gives $F_1'=F_0$. Also $F_0'=\sigma$, with $\sigma=1/(1+e^{-\eta})$. Hence

$$\frac{d}{d\eta}[F_1(\eta)+F_1(-\eta)]=F_0(\eta)-F_0(-\eta)=\eta.$$

Integrating from zero, where $F_1(0)=\pi^2/12$, yields the form to use for positive argument:

$$F_1(\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6}-F_1(-\eta).$$

## What monotonicity gives, and what it does not

Let $N=\sum_in_i$. At fixed $E_i$ and $T$, using $\sigma'=\sigma(1-\sigma)$,

$$N'=\sum_i\frac{C_i}{kT}[\sigma_i+b_iF_0(\eta_i)]>0,$$

$$N''=\sum_i\frac{C_i}{(kT)^2}[\sigma_i(1-\sigma_i)+b_i\sigma_i]>0.$$

$N$ tends to zero for $\mu\to-\infty$ and grows without limit for $\mu\to\infty$. It is continuous and strictly increasing, so each target $N_s>0$ has one root $\mu^*$. The sign of $N-N_s$ tells on which side of the root a trial value lies, which is all that bisection needs.

Convexity says more about Newton's method applied to $N-N_s$. A tangent lies below a convex curve, so at the next iterate $\mu_+$

$$N(\mu_+)\ge N(\mu)+N'(\mu)(\mu_+-\mu)=N_s.$$

After one step the iterate is therefore at or above the root, and it then descends. In exact arithmetic this converges, but it may be slow. Far below the band $N'\simeq N/kT$, and the first step is about $kT\,N_s/N$, which is exponentially large. Far above the band, with $\alpha>0$, $N$ grows as $\mu^2$, so each step roughly halves $\mu$.

The remedy is to solve $g(\mu)=\ln[N(\mu)/N_s]=0$, with step

$$\mu_+=\mu-g\,\frac{N}{N'}.$$

In the dilute limit $N\propto e^{\mu/kT}$, so $g$ is linear and one step suffices.

For a single subband $g$ is also concave, that is, $N'^2-NN''>0$. Apart from a positive factor, and with the index dropped, the left side is

$$(\sigma+bF_0)^2-(F_0+bF_1)[\sigma(1-\sigma)+b\sigma].$$

Each power of $b$ has a positive coefficient:

- $b^0$: $\sigma[\sigma-(1-\sigma)F_0]$ is positive because $\sigma/(1-\sigma)=e^\eta>\ln(1+e^\eta)=F_0$.
- $b^1$: $\sigma[F_0-(1-\sigma)F_1]$ has the sign of $h=(1+e^\eta)F_0-F_1$. This vanishes at $\eta\to-\infty$, and $h'=e^\eta F_0+e^\eta-F_0>0$.
- $b^2$: $F_0^2-\sigma F_1$ has the sign of $q=F_0^2/\sigma-F_1$. This also vanishes at $\eta\to-\infty$, and $q'=F_0(1-e^{-\eta}F_0)>0$.

Tangents of a concave function lie above it, so after one step the iterates are at or below the root and climb towards it.

Several subbands can break this property, because the density of states steps up at each bottom. In the example below, at 20 K and $\mu=E_2$, the curvature of $\ln N$ is $+1330\ \mathrm{eV^{-2}}$. In $g''=N''/N-(N'/N)^2$, the thermally smeared step of the second subband contributes about $+1560$, the nonparabolic terms about $+30$, and the squared slope about $-260$. A one-subband convergence argument therefore does not cover the general case.

## A closed-form bracket

Since $\ln(1+y)<y$ for $y>0$, $F_0<e^\eta$. Integrating this from $-\infty$ gives $F_1<e^\eta$. At the root,

$$N_s<e^{\mu^*/kT}\sum_iC_i(1+b_i)e^{-E_i/kT},$$

and therefore

$$\mu^*>a=kT\ln\frac{N_s}{\sum_iC_i(1+b_i)e^{-E_i/kT}}.$$

This is also the dilute limit of $\mu^*$. For the upper end, drop all but one subband and its nonnegative $F_1$ term: $N_s\ge C_i\ln(1+e^{\eta_i})$. Solving for $\mu^*$ and taking the tightest result gives

$$\mu^*\le b=\min_i\left\{E_i+kT\left[x_i+\ln(1-e^{-x_i})\right]\right\},\quad x_i=\frac{N_s}{C_i}.$$

The bracketed expression equals $\ln(e^{x_i}-1)$ but does not overflow at large $x_i$. The upper end is the starting point, since it is the solution itself for one parabolic subband. Both ends are padded by $kT$ so that rounding cannot exclude a root lying almost on an end.

## Pseudocode and convergence

```
a, b = analytic bracket
mu = b;  lo = a - kT;  hi = b + kT
previous = infinity
repeat
    N, N' = density and slope at mu
    g = ln(N/Ns)
    if g > 0: hi = min(hi, mu)
    else:     lo = max(lo, mu)
    if |g| <= tolerance: return mu
    trial = mu - g*N/N'
    if |g| > previous/2 or trial not in (lo, hi):
        trial = (lo + hi)/2
    previous = |g|;  mu = trial
```

An iteration cap should raise an error rather than return the last iterate.

Convergence in exact arithmetic follows from two cases. If bisection occurs infinitely often, each midpoint becomes an end of the interval at the next evaluation. The width is halved each time and tends to zero with the root inside. If bisection occurs a finite number of times, every later iterate has passed the test $|g_k|\le|g_{k-1}|/2$. Then $g\to0$, and the continuous inverse of $N$ gives $\mu\to\mu^*$.

For the local rate, let $\mu=\mu^*+e$ and take derivatives of $g$ at the root:

$$e_+=e-\frac{g'e+\frac12g''e^2+\cdots}{g'+g''e+\cdots}=\frac{g''}{2g'}e^2+O(e^3).$$

With $g'=N'/N$ and $g''=N''/N-(N'/N)^2$, the coefficient is

$$c=\frac12\left(\frac{N''}{N'}-\frac{N'}{N}\right).$$

The guard does not spoil this rate once an iterate close to the root has the smallest $|g|$ so far and passes the halving test. Any earlier iterate on the other side is then about as far from the root or farther, while the trial misses by only $O(e^2)$. The trial is inside the interval, and its much smaller $|g|$ passes the next test.

The residual also bounds the energy error. By the mean-value theorem $N(\mu)-N_s=N'(\xi)(\mu-\mu^*)$, with $\xi$ above the current lower end `lo`. Since $N'$ increases,

$$|\mu-\mu^*|\le\frac{|N(\mu)-N_s|}{N'(\mathrm{lo})}.$$

## Worked example

The parameters are rough values for an In$_{0.53}$Ga$_{0.47}$As well: $L=15$ nm, $m=0.041\,m_0$, $\alpha=1.2\ \mathrm{eV^{-1}}$, $T=300$ K and $N_s=3\times10^{12}\ \mathrm{cm^{-2}}$. The four subbands kept start at 38.9, 139.7, 275.7 and 430.2 meV.

For the first subband $C_1=4.84\times10^{11}\ \mathrm{cm^{-2}}$, so $x_1=6.20$. With $kT=25.85$ meV the upper end is $38.94+25.85\times6.194\simeq199.1$ meV. The lower end is 84.0 meV. The iterates are

$$199.080\to143.746\to150.872\to150.9996\ \mathrm{meV},$$

and a fifth evaluation meets the tolerance $|g|\le10^{-12}$. No bisection was needed. The predicted coefficient is $c=-2.52\ \mathrm{eV^{-1}}$. The third iterate is 0.1277 meV below the root, so the next error should be $-2.52\times(1.277\times10^{-4})^2\simeq-4.1\times10^{-8}$ eV, which is what the iterates show.

The result is $\mu=151.0$ meV $=5.55\times10^{-3}$ hartree, or 112.1 meV above $E_1$. The first population can be checked by hand. Here $\eta_1=112.06/25.85=4.335$, $F_0=4.348$, $F_1=9.396+1.645-0.013=11.028$ and $b_1=0.0567$. Thus

$$n_1=4.84\times10^{11}(4.348+0.626)\simeq2.41\times10^{12}\ \mathrm{cm^{-2}}.$$

The second subband holds $5.86\times10^{11}\ \mathrm{cm^{-2}}$, about 20% of the total, and the third 0.2%. An independent root, found from $k$-space quadrature of the bulk Kane energy, agrees within $10^{-14}$ eV.

If the bottoms are held fixed but every subband is given mass $m$ and $\alpha_i=0$, the Fermi level rises to 173.5 meV. The Kane density of states is larger, so it holds the same charge at a Fermi level lower by 22 meV, nearly one $kT$.

The opposite temperature limit gives another check. For $T\to0$, each occupied subband contributes

$$n_i=\frac{m_i}{\pi\hbar^2}\left[(\mu-E_i)+\alpha_i(\mu-E_i)^2\right].$$

At $10^{11}\ \mathrm{cm^{-2}}$ one subband is occupied. Since $m_1/\pi\hbar^2=C_1/kT=1.873\times10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$, the bracket must equal 5.34 meV. This gives $\mu-E_1=5.31$ meV and $\mu=44.25$ meV, the value the solver returns at 4 K.

## Cost, stability and failure modes

One evaluation costs $O(M)$ for $M$ subbands, and the storage is also $O(M)$. In the example the guarded method needs 5 evaluations, against 41 for pure bisection with the same bracket and tolerance. In 48 round trips, known Fermi levels were converted to densities by quadrature and then recovered. They covered 15 and 40 nm wells, 4 to 400 K, and levels from $12kT$ below $E_1$ to 0.3 eV above it. The largest count was 8 evaluations, the worst error was $1.5\times10^{-13}$ eV, and 27 bisections were used in all. The fallback is thus exercised even from the analytic starting point. It is not what rescues these cases: unguarded Newton on $\ln N$, with $\ln N$ evaluated so that it cannot underflow, also converges in all 48, in up to 11 evaluations. What the guard adds is the guarantee and a smaller worst count.

**Newton on $N$ from below.** Starting $30kT$ below $E_1$ at 300 K, the first iterate is $1.6\times10^{12}$ eV. Halving from there to 0.15 eV takes about 43 steps, and the whole run takes 48. Newton on $\ln N$ takes 6 from the same start.

**Unguarded Newton on $\ln N$ from above.** At 4 K and $10^{11}\ \mathrm{cm^{-2}}$, a start at 0.5 eV lands at $-0.81$ eV. There $\eta_1\simeq-2500$, the computed density underflows to zero, and its logarithm is undefined. This is a failure of the arithmetic, not of the iteration: if the largest factor $e^{\eta_i}$ is taken out before the logarithm, the unguarded run recovers and converges in 9 evaluations. The guarded method converges from the same start in 7 evaluations, one bisection included.

**Loss of digits.** A dilogarithm routine that takes $1+e^\eta$ as its argument loses $e^\eta$ to rounding when the subband is nearly empty. The alternating series avoids this. Rounding of $\mu$ matters too. Since $\sigma<F_0<F_1$, $N'\le N/kT$, so a relative rounding error $u$ in $\mu$ changes $\ln N$ by at most about $u|\mu|/kT$. This bound is approached in the dilute limit, where $N'\simeq N/kT$; in a strongly degenerate channel the change is much smaller. Suppose the energy zero is chosen so that a dilute channel has $\mu=0.5$ eV, with its lowest bottom a few $kT$ above. At 4 K and $u\simeq10^{-16}$ the change is then about $10^{-13}$, so a tolerance below that may be unreachable. Measuring energies from the lowest bottom reduces this error.

**Changed assumptions.** A negative $\alpha_i$ invalidates the inequalities used here. If the $E_i$ depend on the populations, the routine solves the inner problem at fixed $E_i$, and an outer Poisson–Schrödinger loop must converge separately.

## How far the example is from a device

The width of 15 nm was chosen so that the second subband is appreciably occupied. Real devices break the hard-wall and flat-band assumptions. With rough InAlAs-like barriers of 0.5 eV, and the same formulas for $m_i$ and $\alpha_i$ at the new bottoms, $\mu-E_1$ falls from 112 to 103 meV and $n_2$ rises by 39%. Separately, a first-order self-consistent Hartree estimate for a symmetric hard-wall well raises $\mu$ to 226 meV above the band edge at the interfaces. Most of this is a common shift: $\mu-E_1$ becomes 105 meV. The first subband, concentrated at mid-well where the electron energy is highest, rises by 81 meV and the second by 65 meV, so $n_2$ grows by 26%. These first-order figures are good to a few meV only: letting the wavefunctions relax in the potential gives $\mu\simeq222$ meV, $\mu-E_1\simeq106$ meV, shifts of 77 and 62 meV and a growth of $n_2$ by about 24%. The peak bending, 96 meV at first order and about 91 meV with relaxed wavefunctions, is comparable with the subband spacing, so a quantitative device model needs the full Poisson–Schrödinger solution, and an asymmetric gate field needs its own.

Exchange acts the other way on the occupied bandwidth. A strictly two-dimensional, zero-temperature estimate for the first subband lowers its bottom by 40 meV and the states at its Fermi wavevector by 26 meV, a widening of about 15 meV. This overstates the effect, because $k_FL\simeq6$ and the charge is far from a sheet: with the hard-wall ground-state thickness included, the three figures fall to about 25, 14 and 12 meV. Correlation and screening are left out. Changing $\alpha$ to 1.0 or 1.4 $\mathrm{eV^{-1}}$, with the bottoms recomputed, moves $\mu$ by about 4 meV either way. Operation at 400 K with the other parameters fixed lowers it by 6 meV. A bulk estimate for L valleys 0.5 eV above the band edge gives $3\times10^7\ \mathrm{cm^{-2}}$, which is negligible here.

These corrections are many orders of magnitude larger than the solver error. The tight tolerance keeps the root-finding error small when the routine is called inside an outer loop; it does not reduce the modelling errors, which in this example reach tens of meV. The remaining values are in the numerical output.

## Computed results

```
Well width 15.0 nm; mass 0.041 m0; alpha 1.2 1/eV; T 300.0 K
kT = 25.85 meV; target density 3.0000e+12 cm^-2
Subband bottoms E_i (meV): 38.94 139.65 275.67 430.15
Subband masses m_i (m0): [0.04483 0.05474 0.06813 0.08333]
Subband alpha_i (1/eV): [1.0974 0.8988 0.7222 0.5904]
C_i (cm^-2): 4.8415e+11 5.9116e+11 7.3570e+11 8.9987e+11
Analytic bracket (meV): 84.04 199.08
Iterate 0: mu = 199.080057589 meV, ln(N/Ns) = 5.387e-01
Iterate 1: mu = 143.746020490 meV, ln(N/Ns) = -9.415e-02
Iterate 2: mu = 150.871918797 meV, ln(N/Ns) = -1.628e-03
Iterate 3: mu = 150.999560746 meV, ln(N/Ns) = -5.234e-07
Iterate 4: mu = 150.999601807 meV, ln(N/Ns) = -5.385e-14
Bisections in example: 0
Evaluations: guarded 5, pure bisection 41
Fermi level 150.9996 meV = 0.0055491 Ha
mu - E_1 = 112.06 meV
Populations (cm^-2): 2.4078e+12 5.8608e+11 6.1176e+09 1.8952e+07
Population shares (%): [8.02595e+01 1.95360e+01 2.03900e-01 6.00000e-04]
dN/dmu = 3.8242e+13 cm^-2/eV
Newton coefficient: formula -2.5205, seen -2.5206 1/eV
|mu - quadrature root| = 4.2e-15 eV
Worst relative density error: 1.3e-15
Parabolic, same bottoms: mu = 173.47 meV
Parabolic minus Kane mu: 22.47 meV
Round trips: 48; most evaluations 8
Round trips: total bisections 27; worst error 1.5e-13 eV
Curvature of ln N at E_2, 20 K: 1329.52 1/eV^2
Poor start, 30 kT below E_1: -736.62 meV
Newton on N: first landing 1.581e+12 eV, steps 48
Newton on ln N, same start: steps 6
4 K, 1.0000e+11 cm^-2, start 0.5 eV: unguarded lands at
  -0.8087 eV, where the computed density underflows
  guarded: mu 44.25 meV, evaluations 7, bisections 1
Barrier (rough): 0.5 eV, 0.075 m0, gap 1.46 eV
Finite-barrier bottoms (meV): 27.55 102.32 208.43 331.62
Finite barrier: mu 130.53, mu-E_1 102.99 meV
Finite-barrier populations (cm^-2): 2.1519e+12 8.1459e+11 3.3201e+10 3.4434e+08
Hartree, eps_r 13.9: peak bending 95.52 meV
Hartree first-order shifts (meV): 81.29 65.04 62.53 61.80
Hartree: mu 225.52, mu-E_1 105.29 meV
Hartree populations (cm^-2): 2.2526e+12 7.3765e+11 9.7061e+09 3.0993e+07
2D exchange, T=0: k=0 -40.29, k_F -25.65 meV
L valleys (0.5 eV, 0.3 m0, 4 valleys): 3.3920e+07 cm^-2
Omitted fifth subband: 3.8793e+04 cm^-2
mu for alpha 1.0 and 1.4 1/eV (meV): 155.29 147.05
mu at 400 K, same parameters: 144.90 meV
```
